\section*{The quarter-power law for atomic hydrogen}

\subsection*{Premises}

The plane $x=0$ is the interface between silicon and a gate dielectric. It carries $N_0$ Si--H bonds per unit area, of which $N(t)$ are broken at time $t$. The number of free hydrogen atoms per unit volume at $x>0$ is $C(x,t)$, and $C_s(t)=C(0,t)$. A dot denotes a time derivative, a subscript $x$ a space derivative.

\begin{enumerate}
\item Stress begins at $t=0$, with $N=0$ and no free hydrogen. Temperature and oxide field then stay fixed, and all rate and transport coefficients are constants.
\item A bond breaks at the rate $k_f$ and releases one atom. A broken bond is repassivated by capturing one atom, with coefficient $k_r$ (volume per time):
\begin{equation}
\dot N=k_f\,(N_0-N)-k_r\,N\,C_s .
\label{eq:rate}
\end{equation}
\item The atoms are neutral and diffuse into the half-space $x>0$ with diffusivity $D$. They are neither trapped nor paired into molecules, and none enters the substrate:
\begin{equation}
\dot C=D\,C_{xx},\qquad -D\,C_x(0,t)=\dot N,\qquad C(\infty,t)=0 .
\label{eq:diff}
\end{equation}
\item The interface is in quasi-equilibrium, $\dot N\ll k_fN_0$, and far from saturation, $N\ll N_0$.
\end{enumerate}

Divide Eq.~\eqref{eq:rate} by $k_fN_0$ and rearrange:
\begin{equation}
\frac{N C_s}{K}=1-\frac{N}{N_0}-\frac{\dot N}{k_fN_0},\qquad K\equiv\frac{k_fN_0}{k_r}.
\label{eq:scaled}
\end{equation}
Premise 4 drops the last two terms and leaves the mass-action condition
\begin{equation}
N(t)\,C_s(t)=K .
\label{eq:mass}
\end{equation}
Equations~\eqref{eq:diff} and \eqref{eq:mass} form the reduced problem. We solve it, and then evaluate the dropped terms on the solution.

\subsection*{Eliminating the diffusion field}

Integrate the diffusion equation over $x>0$. By the flux condition, the hydrogen content grows at the rate $\dot N$. The content and $N$ both start from zero, so
\begin{equation}
N(t)=\int_0^\infty C(x,t)\,dx .
\label{eq:cons}
\end{equation}
Define the Laplace transform by $\tilde f(p)=\int_0^\infty f(t)\exp(-pt)\,dt$, with $p>0$. With no initial hydrogen, the diffusion equation becomes $p\tilde C=D\tilde C_{xx}$. Its decaying solution is
\begin{equation}
\tilde C(x,p)=\tilde C_s(p)\exp\!\left(-x\sqrt{p/D}\right).
\label{eq:profile}
\end{equation}
Insert this in the transform of Eq.~\eqref{eq:cons}:
\begin{equation}
\tilde N=\sqrt{\frac{D}{p}}\;\tilde C_s .
\label{eq:response}
\end{equation}
The factor $p^{-1/2}$ is the transform of $(\pi t)^{-1/2}$. The convolution theorem, with $C_s=K/N$, gives a closed equation for $N$:
\begin{equation}
N(t)=\sqrt{\frac{D}{\pi}}\int_0^t\frac{C_s(\tau)\,d\tau}{\sqrt{t-\tau}}
=K\sqrt{\frac{D}{\pi}}\int_0^t\frac{d\tau}{N(\tau)\sqrt{t-\tau}} .
\label{eq:abel}
\end{equation}

\subsection*{Exponent and prefactor}

Try $N=At^n$ with $A>0$. The initial condition requires $n>0$, and convergence of the integral at $\tau=0$ requires $n<1$. The substitution $\tau=zt$ produces Euler's beta integral:
\begin{equation}
\int_0^t\frac{\tau^{-n}\,d\tau}{\sqrt{t-\tau}}
=t^{1/2-n}\int_0^1 z^{-n}(1-z)^{-1/2}\,dz
=t^{1/2-n}\,\frac{\sqrt{\pi}\;\Gamma(1-n)}{\Gamma(3/2-n)} .
\end{equation}
Equation~\eqref{eq:abel} becomes
\begin{equation}
A\,t^{n}=\frac{K\sqrt{D}}{A}\,\frac{\Gamma(1-n)}{\Gamma(3/2-n)}\;t^{1/2-n}.
\end{equation}
For this to hold at all $t>0$, the exponents must agree: $n=1/2-n$, so $n=1/4$, which lies in the allowed interval. The coefficients then give $A^2=K\sqrt{D}\,\Gamma(3/4)/\Gamma(5/4)$. Hence
\begin{equation}
\boxed{\,N(t)=a\left(\frac{k_fN_0}{k_r}\right)^{1/2}(Dt)^{1/4}\,}
\label{eq:law}
\end{equation}
with the pure number
\begin{equation}
a=\left[\frac{\Gamma(3/4)}{\Gamma(5/4)}\right]^{1/2}=1.163.
\end{equation}
The interface concentration follows from Eq.~\eqref{eq:mass}:
\begin{equation}
C_s(t)=\frac{K^{1/2}}{a}\,(Dt)^{-1/4},\qquad \frac{N}{C_s}=a^2\sqrt{Dt}.
\label{eq:cs}
\end{equation}
Its singularity at $t=0$ is integrable, so the transforms used above exist. The released hydrogen amounts to a layer of uniform concentration $C_s$ and thickness $a^2\sqrt{Dt}$, where $a^2=1.352$.

\subsection*{Penetration depth and uniqueness}

Let $W(x,t)=\int_x^\infty C(x',t)\,dx'$ be the amount of hydrogen beyond the depth $x$. Equations~\eqref{eq:profile} and \eqref{eq:response} give $\tilde W=\tilde N\exp(-x\sqrt{p/D})$. Now $p\tilde N$ is the transform of $\dot N$, and $p^{-1}\exp(-x\sqrt{p/D})$ is that of $\operatorname{erfc}[x/(2\sqrt{Dt})]$. Therefore
\begin{equation}
W(x,t)=\int_0^t\dot N(\tau)\operatorname{erfc}\frac{x}{2\sqrt{D(t-\tau)}}\,d\tau
\le N(t)\operatorname{erfc}\frac{x}{2\sqrt{Dt}} .
\label{eq:tail}
\end{equation}
The inequality holds for Eq.~\eqref{eq:law} because $\dot N>0$ and the kernel is largest at $\tau=0$.

Consider solutions of the reduced problem with $N>0$ for $t>0$, for which $W$ and $W_x$ vanish at infinity and $\int_0^\infty W^2dx$ is finite and tends to zero as $t\to0$. By Eq.~\eqref{eq:tail}, the power law belongs to this class. Each such solution obeys
\begin{equation}
\dot W=D\,W_{xx},\qquad W(0,t)=N,\qquad W_x(0,t)=-\frac{K}{N}.
\end{equation}
Let $w=W_1-W_2$ be the difference of two of them. Multiply $\dot w=Dw_{xx}$ by $w$ and integrate by parts:
\begin{align}
\frac{d}{dt}\,\frac12\int_0^\infty w^2\,dx
&=-D\,w(0,t)\,w_x(0,t)-D\int_0^\infty w_x^2\,dx \nonumber\\
&=-DK\,\frac{(N_1-N_2)^2}{N_1N_2}-D\int_0^\infty w_x^2\,dx\le0 .
\end{align}
The integral of $w^2$ starts from zero, cannot grow and cannot be negative, so $w=0$. Equation~\eqref{eq:law} is thus the unique solution in this class, and the power-law trial lost no generality.

\subsection*{Range of validity}

On the solution, $\dot N=N/(4t)$. The two terms dropped from Eq.~\eqref{eq:scaled} are then
\begin{equation}
\delta_{\mathrm{sat}}=\frac{N}{N_0}=\left(\frac{t}{t_s}\right)^{1/4},\qquad
\delta_{\mathrm{dyn}}=\frac{N}{4k_fN_0t}=\left(\frac{t_q}{t}\right)^{3/4},
\label{eq:deltas}
\end{equation}
where
\begin{equation}
t_s=\frac{N_0^4}{a^4K^2D},\qquad t_q=(4k_f)^{-4/3}\,t_s^{-1/3}.
\end{equation}
Premise 4 requires both to be small, which restricts the law to $t_q\ll t\ll t_s$. Since $t_s/t_q=(4k_ft_s)^{4/3}$, this window exists when $4k_ft_s\gg1$.

\subsection*{Diffusion through oxide and gate}

Replace the uniform medium by an oxide, $0<x<d$, with diffusivity $D_o$, and a gate, $x>d$, with diffusivity $D_g$. At $x=d$ the flux is continuous and the two sides are in partition equilibrium, $C(d^+,t)=s\,C(d^-,t)$, with constant $s$. Define
\begin{equation}
q=\sqrt{p/D_o},\qquad r=s\sqrt{D_g/D_o},\qquad \theta=\tanh qd .
\end{equation}
Write $\tilde C_d$ for the transform of $C(d^-,t)$. In the gate the decaying solution is $s\tilde C_d\exp[-(x-d)\sqrt{p/D_g}]$. It draws the flux $s\sqrt{D_gp}\,\tilde C_d=rD_oq\,\tilde C_d$ from the oxide. The oxide solution with this value and this flux at $x=d$ is
\begin{equation}
\tilde C=\tilde C_d\left[\cosh q(d-x)+r\sinh q(d-x)\right].
\end{equation}
At $x=0$ it gives
\begin{align}
\tilde C_s&=\tilde C_d\,(\cosh qd+r\sinh qd),\\
p\tilde N&=D_oq\,\tilde C_d\,(\sinh qd+r\cosh qd).
\end{align}
Their ratio replaces Eq.~\eqref{eq:response}:
\begin{equation}
\tilde N=\sqrt{\frac{D_o}{p}}\;\frac{r+\theta}{1+r\theta}\;\tilde C_s .
\label{eq:stack}
\end{equation}

At short times, $t\ll d^2/D_o$, the relevant transform variables have $qd\gg1$ and $\theta\to1$. The stack responds as a half-space with $D=D_o$.

At long times, $t\gg d^2/D_o$, expand in $qd$, using $(r+\theta)/(1+r\theta)=r+(1-r^2)\,qd+O(q^2d^2)$:
\begin{equation}
\tilde N\simeq\left[\sqrt{\frac{D_{\mathrm{eff}}}{p}}+(1-r^2)\,d\right]\tilde C_s,
\qquad D_{\mathrm{eff}}=r^2D_o=s^2D_g .
\end{equation}
The first term is Eq.~\eqref{eq:response} with $D=D_{\mathrm{eff}}$. Keeping this term, we take over Eqs.~\eqref{eq:law}, \eqref{eq:cs} and \eqref{eq:deltas} with that diffusivity:
\begin{equation}
N(t)=a\,(sK)^{1/2}\,(D_gt)^{1/4}.
\label{eq:gate}
\end{equation}
The second term adds $(1-r^2)\,d\,C_s(t)$ to the right side of Eq.~\eqref{eq:abel}. By Eq.~\eqref{eq:cs}, its magnitude relative to $N$ is
\begin{equation}
\delta_{\mathrm{ox}}=\frac{|1-r^2|\,d}{a^2\sqrt{D_{\mathrm{eff}}\,t}} .
\end{equation}
In the same limit the gate receives the whole flux $\dot N$, so Eq.~\eqref{eq:tail} applies to it with $D=D_g$. The fraction of the hydrogen lying deeper than $L$ in the gate is at most
\begin{equation}
\delta_L=\operatorname{erfc}\frac{L}{2\sqrt{D_gt}} .
\end{equation}
We treat a gate of thickness $L$ as a half-space while $\delta_L\ll1$. The conditions for Eq.~\eqref{eq:gate} are therefore $t\gg d^2/D_o$ and the smallness of $\delta_{\mathrm{sat}}$, $\delta_{\mathrm{dyn}}$, $\delta_{\mathrm{ox}}$ and $\delta_L$.

\subsection*{Voltage shift and lifetime}

Let each broken bond carry the elementary charge $+e$ at flat band, let the gate act as an ideal conductor, and let the oxide have relative permittivity $\kappa$. At flat band the field in the substrate vanishes. By Gauss's law the charge sheet then sets up a field of magnitude $eN/(\kappa\varepsilon_0)$ in the oxide, directed towards the gate. The flat-band gate voltage shifts by
\begin{equation}
\Delta V=-\frac{eNd}{\kappa\varepsilon_0}.
\end{equation}
Define the lifetime $t_c$ by $|\Delta V|=V_c$. Inverting Eq.~\eqref{eq:gate} gives
\begin{equation}
N_c=\frac{\kappa\varepsilon_0V_c}{ed},\qquad
t_c=\frac{N_c^4}{a^4K^2s^2D_g}.
\label{eq:life}
\end{equation}
The prefactor enters to the fourth power: replacing $a$ by 1 would lengthen the projected lifetime by the factor $a^4=1.83$.

\subsection*{Illustration: a polysilicon-gated capacitor}

Take a model capacitor with an oxide of thickness $d=2$~nm under a polysilicon gate of thickness $L=400$~nm. It is stressed for $t_1=10^{4}$~s, and the lifetime criterion is $V_c=10$~mV. The following parameters are assumed, so the results are those of the model:
\begin{itemize}
\item interface: $N_0=5 \times 10^{12}\ \mathrm{cm^{-2}}$, $k_f=0.01\ \mathrm{s^{-1}}$, $k_r=10^{-16}\ \mathrm{cm^3/s}$;
\item oxide: $D_o=10^{-12}\ \mathrm{cm^2/s}$, $\kappa=4$;
\item gate: $D_g=10^{-15}\ \mathrm{cm^2/s}$, $s=2$.
\end{itemize}
They give $K=5.00 \times 10^{26}\ \mathrm{cm^{-5}}$, $r=0.0632$ and $D_{\mathrm{eff}}=4.00 \times 10^{-15}\ \mathrm{cm^2/s}$. The oxide diffusion time is $d^2/D_o=0.0400$~s, far shorter than $t_1$. Equations~\eqref{eq:gate} and \eqref{eq:life} yield:

\begin{center}
\begin{tabular}{lcc}
\hline
 & at $t_1$ & at $t_c$ \\
\hline
$t$ (s) & $10^{4}$ & $8.16 \times 10^{4}$ \\
$N$ ($\mathrm{cm^{-2}}$) & $6.54 \times 10^{10}$ & $1.11 \times 10^{11}$ \\
$C_s$ ($\mathrm{cm^{-3}}$) & $7.65 \times 10^{15}$ & $4.52 \times 10^{15}$ \\
$\sqrt{D_gt}$ (nm) & $31.6$ & $90.4$ \\
$\delta_{\mathrm{sat}}$ & $0.013$ & $0.022$ \\
$\delta_{\mathrm{dyn}}$ & $3.3 \times 10^{-5}$ & $6.8 \times 10^{-6}$ \\
$\delta_{\mathrm{ox}}$ & $0.023$ & $0.0082$ \\
$\delta_L$ & $3.7 \times 10^{-19}$ & $0.0017$ \\
\hline
\end{tabular}
\end{center}

Each $\delta$ is below $1/30$ at both times and is monotonic in $t$, so it stays below $1/30$ between them. The flat-band shift has the magnitude $5.92$~mV at $t_1$. Growing as $t^{1/4}$, it reaches the criterion of $10$~mV at $t_c=8.16 \times 10^{4}$~s.